# One-third shot noise from the bimodal transmission density of diffusive wires

A wire of length $L$ joins two ideal leads with $N$ propagating channels per spin. Its transmission matrix $t$ carries waves from left to right, and the eigenvalues $T_n$ of $tt^\dagger$ lie between 0 and 1. Atomic units are used in the algebra, so $e=\hbar=m_e=1$, $h=2\pi$ and the conductance unit $2e^2/h$ is $1/\pi$. The conductance is $G=g/\pi$ with $g=\sum_nT_n$. The bias $V$ is positive, $I$ is the mean current, and $S$ is the one-sided spectral density of the current at low frequency. The Fano factor is $F=S/(2I)$ at zero temperature; it equals 1 for independent, rare transfers of charge. Electrons scatter elastically. Individual $T_n$ may vary over the energy window opened by the bias, but their mean density is taken as constant there, and sums over $n$ in the mean current and the noise then stand for averages over that window.

The length is measured by $s=L/\lambda$, where $\lambda$ is defined by a thin slice of thickness $\delta L$ reflecting an incoming wave with probability $\delta s=\delta L/\lambda$. The wire is diffusive if $s\gg1$ and far from localised if $L\ll N\lambda$. The claim is that in this regime the density of eigenvalues is

$$\rho(T)=\frac{g}{2T\sqrt{1-T}},\qquad F=\frac13,$$

with $\rho$ cut off at exponentially small $T$, and with $F$ correct to leading order in large $s$ and large $g$.

The noise is found first. Let $a_i$ annihilate an electron in incoming state $i$, with occupation $f_i$. The charge carried to the right is the number of electrons leaving into the right lead minus the number arriving from it. This is $\sum_{ij}A_{ij}a_i^\dagger a_j$ with $A=\mathcal S^\dagger P_R\mathcal S-P_R$, where $\mathcal S$ is the scattering matrix and $P_R$ projects on the right lead. For independent fermions, Wick's theorem gives the variance $\sum_{ij}|A_{ij}|^2f_i(1-f_j)$. With $r'$ the reflection matrix seen from the right and $t'$ the transmission from right to left, the blocks of $A$ are $A_{LL}=t^\dagger t$, $A_{LR}=t^\dagger r'$ and $A_{RR}=r'^\dagger r'-1=-t'^\dagger t'$. Unitarity gives $r'r'^\dagger=1-tt^\dagger$, so each eigenvalue contributes

$$T^2[f_L(1-f_L)+f_R(1-f_R)]+T(1-T)[f_L(1-f_R)+f_R(1-f_L)].$$

The last bracket equals $f_L(1-f_L)+f_R(1-f_R)+(f_L-f_R)^2$. In a long time $\tau$ there are $\tau\,dE/2\pi$ incoming states per channel and spin. The spectral density is twice the growth rate of the variance, and spin gives another factor 2:

$$S=\frac2\pi\int dE\sum_n\{T_n[f_L(1-f_L)+f_R(1-f_R)]+T_n(1-T_n)(f_L-f_R)^2\}.$$

At zero temperature the first bracket vanishes and $(f_L-f_R)^2=1$ over an energy range $V$. Since $I=gV/\pi$,

$$S=\frac{2V}{\pi}\sum_nT_n(1-T_n),\qquad F=\frac{\sum_nT_n(1-T_n)}{\sum_nT_n}.$$

A channel with $T=1$ is noiseless because every incoming electron passes, and one with $T=0$ because none does.

The density follows from lengthening the wire slice by slice. Let $Q=tt^\dagger$, and let a new slice on the right have reflection matrix $\kappa$, seen from the wire, and transmission matrix $\tau_s$. Repeated reflection between wire and slice gives

$$t_{\rm new}=\tau_s(1-r'\kappa)^{-1}t,\qquad \tau_s^\dagger\tau_s=1-\kappa^\dagger\kappa.$$

Scattering in the slice is assumed isotropic among channels. The elements of $\kappa$ are complex Gaussian numbers with $\langle\kappa\kappa\rangle=0$ and, without time-reversal symmetry, $\langle\kappa_{ij}\kappa^*_{kl}\rangle=(\delta s/N)\delta_{ik}\delta_{jl}$. Write $A=r'\kappa$ from here on. To second order $t_{\rm new}^\dagger t_{\rm new}=t^\dagger Mt$, where

$$M=1+A+A^\dagger+A^2+A^{\dagger2}+A^\dagger A-\kappa^\dagger\kappa.$$

The averages are $\langle A^2\rangle=0$, $\langle\kappa^\dagger\kappa\rangle=\delta s$ and $\langle A^\dagger A\rangle=(\delta s/N)(N-{\rm Tr}\,Q)$. Thus $\langle M-1\rangle=-(\delta s/N){\rm Tr}\,Q$.

All moments of $T$ are contained in $\Phi(z)={\rm Tr}\ln(1-zQ)$, for $z\le0$. Put $B=Q(1-zQ)^{-1}$, so that ${\rm Tr}\,B=-\partial_z\Phi$. The nonzero eigenvalues of $t^\dagger Mt$ are those of $Q^{1/2}MQ^{1/2}$, and expanding the logarithm to second order gives

$$\delta\Phi=-z\,{\rm Tr}[B(M-1)]-\frac{z^2}{2}{\rm Tr}[B(A+A^\dagger)B(A+A^\dagger)].$$

In the second trace the two cross terms survive. Since $\langle\kappa B\kappa^\dagger\rangle=(\delta s/N){\rm Tr}\,B$ and $r'r'^\dagger=1-Q$, that trace averages to $2(\delta s/N)\,{\rm Tr}B\;{\rm Tr}[B(1-Q)]$. Therefore

$$\frac{\delta\Phi}{\delta s}=\frac zN{\rm Tr}B\,\{{\rm Tr}Q-z{\rm Tr}[B(1-Q)]\}.$$

The definition of $B$ gives $zBQ=B-Q$, so the brace is ${\rm Tr}Q-z{\rm Tr}B+{\rm Tr}B-{\rm Tr}Q=(1-z){\rm Tr}B$. For large $N$ the average of $({\rm Tr}B)^2$ may be replaced by the square of the average. With $\varphi=\langle\Phi\rangle/N$,

$$\frac{\partial\varphi}{\partial s}=z(1-z)\left(\frac{\partial\varphi}{\partial z}\right)^2,\qquad \varphi(s=0)=\ln(1-z).$$

Set $z=-\sinh^2u$. Then $dz/du=-\sinh2u$ and $z(1-z)=-\tfrac14\sinh^22u$, which leaves $\partial_s\varphi=-\tfrac14(\partial_u\varphi)^2$. Let $v=\tfrac12\partial_u\varphi$. Differentiation with respect to $u$ gives $\partial_sv=-v\,\partial_uv$, so $v$ is constant along the lines $u=u_0+sv$. Initially $\varphi=2\ln\cosh u$ and $v=\tanh u$. The solution is

$$v=\tanh(u-sv),\qquad \varphi=sv^2-\ln(1-v^2).$$

The second formula follows because $u=sv+{\rm artanh}\,v$ gives $du/dv=s+1/(1-v^2)$, whence $\partial_u\varphi=2v(\partial_uv)(du/dv)=2v$, and $\varphi=0$ at $u=0$.

For $s\gg1$ at fixed $u$, $v$ is small, so $v\simeq u/s$ and $\varphi\simeq u^2/s$. To read off the density, write $T=1/\cosh^2x$ and try a uniform density $g$ in $x>0$, with $g=N/s$. It gives

$$\Phi=g\int_0^\infty dx\,\ln\left(1+\frac{\sinh^2u}{\cosh^2x}\right),\qquad
\frac{\partial\Phi}{\partial u}=g\sinh2u\int_0^\infty\frac{2\,dx}{\cosh2x+\cosh2u}.$$

With $y=2x$ and $c=2u$, the integrand $1/(\cosh y+\cosh c)$ has the antiderivative $(\sinh c)^{-1}\ln[\cosh\frac{y+c}2/\cosh\frac{y-c}2]$, which runs from 0 to $c/\sinh c$. Hence $\partial_u\Phi=2gu$ and $\Phi=gu^2=N\varphi$, as required. The powers of $z$ fix every moment of $T$, and these determine the density on the interval from 0 to 1. Since $|dT/dx|=2T\tanh x=2T\sqrt{1-T}$, the uniform density $g$ in $x$ is the bimodal $\rho(T)$ stated above.

Its integral diverges logarithmically at $T=0$, while the number of channels is finite. A simple model of the edge stops the uniform density at $x_c=N/g$, where $T_{\min}=1/\cosh^2x_c$. The two sums are then

$$\sum_nT_n=g\int_0^{x_c}\frac{dx}{\cosh^2x}=g\tanh x_c,$$

$$\sum_nT_n(1-T_n)=g\int_0^{x_c}\frac{\tanh^2x}{\cosh^2x}\,dx=\frac g3\tanh^3x_c.$$

Their ratio is $F=\frac13\tanh^2x_c=\frac13(1-T_{\min})$, which tends to $1/3$. This shows only that the cutoff itself is harmless. In a wire of finite length the density also departs from uniformity, which gives the larger correction found below. The number of channels with $T>1/2$ is $g\,{\rm arcosh}\sqrt2=0.88g$, and they carry the share $\tanh({\rm arcosh}\sqrt2)=1/\sqrt2$, about 71%, of the current. The mean transmission $g/N$ alone would not fix the noise: if all channels had that same transmission, $F$ would be $1-g/N$, close to 1 in a long wire.

A calculation that does not assume isotropic slices shows the same structure. A square-lattice wire, 30 sites wide and 80 long, was given random site energies spread uniformly over 1.5 hopping energies, and a magnetic phase of 0.01 radian per lattice cell to break time-reversal symmetry. At 0.5 hopping energies below the band centre it has 23 channels. Recursive Green functions gave the transmission matrices of 160 samples. Their mean conductance was $g=3.54$, and the ratio of averaged sums gave $F=0.333$ with a sampling error of 0.003. Another set of samples gave 0.338, a three times larger phase 0.329 and a wire 140 sites long 0.341, so the agreement with one third holds to within about 0.01. Without the phase $F$ was 0.363. The mean numbers of channels with $x<1$ and $x<2$ were $1.00g$ and $1.99g$, as a uniform density requires. Equal transmissions with the same $g$ would have given $F=0.85$.

The solution for $v$ also covers shorter wires. Let $a=1/(1+s)$. Putting $v=au+cu^3$ into $v=(u-sv)-\frac13(u-sv)^3$ gives $c=-sc-a^3/3$, so $c=-a^4/3$ and $\varphi=au^2-a^4u^4/6$. On the other side, with $m_k=\langle\sum_nT_n^k\rangle/N$,

$$\varphi=-m_1z-\tfrac12m_2z^2=m_1u^2+\left(\tfrac13m_1-\tfrac12m_2\right)u^4+\dots$$

Comparison yields $m_1=a$ and $m_2=\frac23a+\frac13a^4$, and therefore

$$g=\frac N{1+s},\qquad F=1-\frac{m_2}{m_1}=\frac13\left[1-\frac1{(1+s)^3}\right].$$

For $s\to0$ this gives $F\simeq s$: a ballistic wire is silent at zero temperature.

At finite $g$ with time-reversal symmetry and negligible spin-orbit coupling, $r'$ and $\kappa$ are symmetric, and

$$\langle\kappa_{ij}\kappa^*_{kl}\rangle=\frac{\delta s}{N+1}(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).$$

The new pairing changes two averages. Since $(r'^\dagger r')^T=r'r'^\dagger=1-Q$, the first becomes $\langle M-1\rangle=-\delta s({\rm Tr}Q+Q)/(N+1)$. The second is $\langle\kappa B\kappa^\dagger\rangle=\delta s({\rm Tr}B+B^T)/(N+1)$, and $r'Q^T=r'(1-r'^\dagger r')=Qr'$ implies $r'B^T=Br'$. The additional terms in $(N+1)\,\delta\Phi/\delta s$ are thus $z{\rm Tr}BQ-z^2{\rm Tr}B^2(1-Q)$. For one eigenvalue they are

$$\frac{zT^2[(1-zT)-z(1-T)]}{(1-zT)^2}=z(1-z)\frac{T^2}{(1-zT)^2},$$

so $({\rm Tr}B)^2$ is replaced by $({\rm Tr}B)^2+{\rm Tr}B^2$. Now write $\langle\Phi\rangle=g_0u^2+\chi$ with $g_0=N/(1+s)$, the large-$N$ conductance, and $\chi$ of order one, for $s\gg1$ and $g_0\gg1$; in the equation for $\chi$ the difference between $s$ and $1+s$ is dropped. Here ${\rm Tr}B=2g_0u/\sinh2u$, and ${\rm Tr}B^2=\partial_z{\rm Tr}B=-(2g_0/\sinh^22u)(1-2u\coth2u)$. Fluctuations of ${\rm Tr}B$ and the difference between $N+1$ and $N$ enter at higher order in $1/g_0$ or $1/s$. The order-one part obeys

$$s\,\partial_s\chi=-u\,\partial_u\chi+\tfrac12-u\coth2u.$$

Solutions of the homogeneous equation depend on $u/s$ and fade as $s$ grows, because $\chi=0$ at $u=0$. What remains is $\partial_u\chi=1/(2u)-\coth2u=-\frac23u+\frac8{45}u^3-\dots$, so $\chi=-\frac13u^2+\frac2{45}u^4$. The same comparison of powers as before gives

$$\delta\sum T=-\frac13,\qquad \delta\sum T^2=-\frac{14}{45},\qquad \delta\sum T(1-T)=-\frac1{45}.$$

The first is weak localisation. The Fano factor becomes

$$F\simeq\frac{g_0/3-1/45}{g_0-1/3}\simeq\frac13+\frac4{45g_0}.$$

The expansion fails when $g_0$ approaches 1, that is, when $L$ approaches $N\lambda$. This is why the wire must be much shorter than its localisation length.

Consider now the conducting core of a heavily doped n-type GaAs wire, 100 nm thick, 200 nm wide and 800 nm long. Rough typical values are an electron density of $2\times10^{18}$ cm$^{-3}$, a low-temperature mobility $\mu=2500$ cm$^2$/Vs and an effective mass of 0.067 electron masses. The density $n=k_F^3/3\pi^2$ gives $k_F=0.390$ nm$^{-1}$ and, for a parabolic band, a Fermi energy of 0.086 eV; a typical nonparabolicity of 0.6 eV$^{-1}$ lowers it to about 0.082 eV. Counting transverse wave vectors inside the Fermi disc for cross-section $\mathcal A$ gives $N=k_F^2\mathcal A/4\pi=242$. Hard walls would lower this by about 2% at fixed mean density, or 7% at fixed $k_F$, which is ignored here. The transport mean free path is $l=k_F\mu=64.1$ nm in converted units. Equating the Drude conductance $n\mu\mathcal A/L=4Nl/(3\pi L)$ to $N\lambda/(\pi L)$ fixes $\lambda=4l/3=85.5$ nm. This is an effective length chosen to give the right conductance of a long wire. It is not the thin-slice length defined at the start, because real slices do not mix channels isotropically: for isotropic impurity scattering in three dimensions a thin slice reflects with probability $\delta L/l$. Then

$$s=\frac{800}{85.5}=9.35,\qquad g=\frac{242}{10.35}=23.4,$$

and the localisation scale $(N+1)\lambda$ is about 20,800 nm, 26 times the length. The resistance is 553 ohm; a Boltzmann calculation with isotropic impurity scattering gives $g=23.2$ and 556 ohm. A bias of 0.30 mV drives 543 nA, for which $2eI=1.74\times10^{-25}$ A$^2$/Hz and one third of it is $5.80\times10^{-26}$ A$^2$/Hz. The simple edge model gives $T_{\min}\approx4\times10^{-9}$. The large-$N$ solution for isotropic slices puts the edge lower, near $3\times10^{-10}$, and in disordered lattice wires, where slow channels scatter more strongly, the smallest $T$ lies two to four orders of magnitude below the simple estimate. At such small $T$ the cutoff is immaterial for the noise. With isotropic mixing of channels, finite length lowers $F$ by 0.0003. For isotropic impurity scattering in three dimensions, a semiclassical Boltzmann calculation gives a larger reduction, about 0.003, which is still below 1% of $F$. In zero magnetic field weak localisation would raise it by 0.004 if spin-orbit coupling were negligible. In GaAs at this density, however, spin relaxation can be as fast as diffusion through the wire, and the shift may then be smaller or of opposite sign.

Temperature matters more. With $\theta$ the thermal energy, $\int f(1-f)dE=\theta$ for each lead and $\int(f_L-f_R)^2dE=V\coth(V/2\theta)-2\theta$, so

$$S=4\theta G(1-F)+2IF\coth\frac V{2\theta}.$$

For $F=1/3$ and $V\gg\theta$ the relative rise is $4\theta/V$. At 0.05 K it is 5.7%, and the total noise is $6.13\times10^{-26}$ A$^2$/Hz.

Real wires also break the assumption of elastic scattering. If electrons exchange energy fast enough to reach a local temperature, but lose none to the lattice, Joule heating balances heat conduction. The Wiedemann–Franz law then gives $(\pi^2/6)\,d^2\theta^2/dy^2=-V^2$, with $y$ the fractional position. For cold leads $\theta=(\sqrt3/\pi)V\sqrt{y(1-y)}$. Averaging the local thermal noise gives $S=4G\int_0^1\theta\,dy=\frac{\sqrt3}2I$, so $F=\sqrt3/4=0.433$, 30% above one third. How near the wire is to this limit can be judged from a scaling estimate, not a derivation: the exchange rate is taken as $V$ divided by the dimensionless conductance of a segment of length $\sqrt{D/V}$. This length is 178 nm, slightly less than the width of the wire, so the one-dimensional estimate is at the edge of its range. Here $D=v_Fl/3=144$ cm$^2$/s, with $v_F$ the Fermi velocity, so $L^2/D=44$ ps and the Thouless energy $D/L^2$ is 14.8 μeV for a parabolic band; nonparabolicity lowers $D$ and the Thouless energy by about 10%. The bias spans about 20 Thouless energies, so individual $T_n$ do change within the window. Their mean density hardly does, because the bias is only 0.3% of the Fermi energy, and the one-third law applies to the energy-averaged sums. The number of exchanges in the time $L^2/D$ is $\sqrt{V/(D/L^2)}/g=\sqrt{300/14.8}/23.4\approx0.2$. If collisions at this rate relax the electrons towards the local thermal distribution, a relaxation-time calculation gives a rise of $F$ by about 0.8%; one exchange in the same time would give about 4%. The scaling estimate may be off by a factor of several, so the elastic picture is reasonable here but not secure to a few per cent. A longer wire or a larger bias weakens it.

Phonon emission is weaker. For coupling energy $\Xi$, mass density $\rho_m$, sound speed $c$ and effective mass $m$, the golden rule gives the rate $m\int_0^{V/c}\Xi^2q^2dq/(4\pi\rho_mck_F)$. Rough values of 8 eV, 5.3 g/cm$^3$ and 5000 m/s give 0.0008 emissions during $L^2/D$. Replacing $\Xi q$ by an unscreened piezoelectric force from a field of 14 MV/cm, with $c=3000$ m/s, gives 0.02. Both estimates ignore Pauli blocking. For this wire at this bias and temperature, the largest of the estimated departures from one third is thermal, while electron exchange is the least certain of those that could reach a few per cent.
